# Merz's law: predicting a ferroelectric switching time from two measurements

**Question**

A ferroelectric capacitor is switched by voltage pulses of constant height. The film is \(d=10\) nm thick. The switching time \(t\) is the time after which a fixed fraction of the polarization has reversed, with the same fraction used throughout. Two measurements at 25 °C give

- \(t_1=1000\) ns at \(E_1=1.0\) MV/cm (100 MV/m),
- \(t_2=10\) ns at \(E_2=2.0\) MV/cm (200 MV/m).

Assume Merz's law, an empirical relation between switching time and field:

\[
t(E)=t_0\,e^{E_a/E}.
\]

Here \(E\) is the magnitude of the field that drives the reversal, \(E_a\) is the activation field and \(t_0\) is a constant time. Both constants belong to a given film at a given temperature.

**(a) Find \(E_a\) and \(t_0\), and say what each means.**

*Answer.* The unknown \(E_a\) sits in an exponent, so take the natural logarithm of the law, with all times in ns:

\[
\ln t=\ln t_0+\frac{E_a}{E}.
\]

This is a straight line if \(\ln t\) is plotted against \(1/E\). Its slope is \(E_a\) and its intercept is \(\ln t_0\). Writing the line for both measurements and subtracting removes \(t_0\):

\[
\ln t_1-\ln t_2=E_a\left(\frac1{E_1}-\frac1{E_2}\right),
\qquad
E_a=\frac{\ln(t_1/t_2)}{1/E_1-1/E_2}.
\]

The numbers are \(\ln(1000/10)=4.605\) and \(1/1.0-1/2.0=0.500\) cm/MV, so

\[
E_a=\frac{4.605}{0.500}=9.21\ \text{MV/cm}\quad(921\ \text{MV/m}).
\]

The first measurement now gives the other constant:

\[
t_0=t_1e^{-E_a/E_1}=1000\ \text{ns}\times e^{-9.210}=0.100\ \text{ns}.
\]

The second measurement is reproduced as well, since \(0.100\ \text{ns}\times e^{4.605}=10\) ns. This agreement does not support the law: two constants have been fitted to two points.

The activation field is not a threshold. Merz's law gives a finite switching time at every nonzero field, and \(E_a\) sets how steeply that time depends on the field. Since \(\ln t=\ln t_0+E_a/E\),

\[
\frac{d\ln t}{d\ln E}=E\,\frac{d\ln t}{dE}=E\left(-\frac{E_a}{E^2}\right)=-\frac{E_a}{E}.
\]

A small relative increase of the field therefore shortens the time by \(E_a/E\) times as much: 9.2 times at \(E_1\), but 4.6 times at \(E_2\). As \(E\to0\) the time diverges. As \(E\to\infty\) it tends to \(t_0\), which is a limit of the formula and need not be a time that the film can reach.

**(b) Predict the switching time at \(E_3=1.5\) MV/cm (150 MV/m). Then obtain it again without using \(E_a\) or \(t_0\).**

*Answer.* The exponent is \(E_a/E_3=9.210/1.5=6.140\), so

\[
t_3=0.100\ \text{ns}\times e^{6.140}=0.100\ \text{ns}\times464.2=46.4\ \text{ns}.
\]

For the second route, subtract the line at \(E_2\) from the line at \(E_3\) and insert the expression for \(E_a\):

\[
\ln t_3-\ln t_2=E_a\left(\frac1{E_3}-\frac1{E_2}\right)=w\,(\ln t_1-\ln t_2),
\qquad
w=\frac{1/E_3-1/E_2}{1/E_1-1/E_2}.
\]

Collecting the terms in \(\ln t_2\) gives a weighted mean of logarithms:

\[
\ln t_3=w\ln t_1+(1-w)\ln t_2 .
\]

For these fields,

\[
w=\frac{2/3-1/2}{1-1/2}=\frac{1/6}{1/2}=\frac13,
\]

and therefore

\[
t_3=\left(t_1t_2^2\right)^{1/3}=\left(1000\times10^2\right)^{1/3}\ \text{ns}=46.4\ \text{ns}.
\]

The faster measurement has twice the weight of the slower one because \(1/E_3\) lies nearer to \(1/E_2\) than to \(1/E_1\), although \(E_3\) is midway between the two fields.

The weight depends on ratios of fields alone. If the thickness is wrong by some factor, all three fields computed from \(E=V/d\) are wrong by a common factor, and \(w\) and \(t_3\) do not change. The fitted \(E_a\) does change, by the same factor as the fields: a thickness taken 25 percent too large makes the fields and \(E_a\) smaller by the factor 0.8.

**(c) A student argues that \(E_3\) is midway between \(E_1\) and \(E_2\), so \(t_3\) can be read from a straight line against \(E\). Evaluate this for a line in \(t\) and for a line in \(\ln t\), and explain the sign of the error.**

*Answer.* At the midpoint, a line in \(t\) gives the arithmetic mean,

\[
\tfrac12(1000+10)\ \text{ns}=505\ \text{ns}.
\]

A line in \(\ln t\) gives the geometric mean,

\[
\sqrt{1000\times10}\ \text{ns}=100\ \text{ns}.
\]

Both exceed the Merz value. To see why the second does, differentiate \(\ln t\) twice:

\[
\frac{d^2\ln t}{dE^2}=\frac{d}{dE}\left(-\frac{E_a}{E^2}\right)=\frac{2E_a}{E^3}>0 .
\]

The curve of \(\ln t\) against \(E\) is convex, so a chord between two of its points lies above it. The first estimate is larger still, because the arithmetic mean of two unequal positive numbers exceeds their geometric mean.

**(d) The times \(t_1\) and \(t_2\) have independent standard errors of 10 percent. The fields \(E_1,E_2,E_3\) have independent standard errors of 1 percent. Find the standard error of the prediction to first order.**

*Answer.* A small change of \(\ln t\) is a relative change of \(t\). The weighted mean in (b) shows that relative errors of \(t_1\) and \(t_2\) enter with factors \(w=\frac13\) and \(1-w=\frac23\). Independent errors add in quadrature:

\[
10\%\times\sqrt{\left(\tfrac13\right)^2+\left(\tfrac23\right)^2}=7.5\%.
\]

The fields enter through \(w\). Let \(x_i=1/E_i\), so that \(w=(x_3-x_2)/(x_1-x_2)\). Its derivatives are

\[
\frac{\partial w}{\partial x_1}=-\frac{w}{x_1-x_2},\qquad
\frac{\partial w}{\partial x_2}=-\frac{1-w}{x_1-x_2},\qquad
\frac{\partial w}{\partial x_3}=\frac1{x_1-x_2}.
\]

At fixed \(t_1\) and \(t_2\), \(d\ln t_3=\ln(t_1/t_2)\,dw\), and \(\ln(t_1/t_2)/(x_1-x_2)=E_a\). A relative field error \(\delta_i=dE_i/E_i\) gives \(dx_i=-\delta_i/E_i\). Hence

\[
d\ln t_3=w\frac{E_a}{E_1}\delta_1+(1-w)\frac{E_a}{E_2}\delta_2-\frac{E_a}{E_3}\delta_3 .
\]

The three coefficients are \(9.210/3=3.07\), \(2\times4.605/3=3.07\) and \(-6.14\). They add to zero, which is the cancellation of a common scale factor found in (b). Independent errors do not cancel:

\[
1\%\times\sqrt{3.07^2+3.07^2+6.14^2}=7.5\%.
\]

The total is \(\sqrt{7.5^2+7.5^2}\,\%=10.6\%\) of \(t_3\), or 4.9 ns. The prediction is \(46\pm5\) ns if Merz's law holds. One percent in the fields matters as much as ten percent in the times, because the exponent multiplies field errors.

**(e) Fit two other laws to the same data: \(t=\tau\,e^{(E_0/E)^2}\) and \(t=CE^{-n}\). Could a measurement at \(E_3\) tell the three laws apart?**

*Answer.* In each law \(\ln t\) is linear in some function \(u(E)\), so the elimination in (b) applies with \(1/E\) replaced by \(u\):

\[
\ln t_3=\ln t_2+w_u\ln\frac{t_1}{t_2},\qquad
w_u=\frac{u(E_3)-u(E_2)}{u(E_1)-u(E_2)} .
\]

For the first law \(u=1/E^2\), and

\[
w_u=\frac{4/9-1/4}{1-1/4}=\frac{7}{27},\qquad
t_3=10\ \text{ns}\times100^{7/27}=33.0\ \text{ns}.
\]

For the power law \(u=\ln E\). The data give \(n=\ln(t_1/t_2)/\ln(E_2/E_1)=4.605/0.693=6.64\), and

\[
t_3=1000\ \text{ns}\times1.5^{-6.644}=67.6\ \text{ns}.
\]

The exponent 6.64 lies between the local steepness values 9.2 and 4.6 found in (a), as it must if one power is to replace Merz's law over this interval.

The choice of law thus moves the prediction more than the errors in (d) do. Suppose the new time is also measured to 10 percent. The difference between measurement and Merz prediction then has a standard error of \(\sqrt{10.6^2+10^2}\,\%=14.6\%\). The other laws differ from Merz's by \(\ln(46.4/33.0)=0.34\) and \(\ln(67.6/46.4)=0.38\), which is 2.3 and 2.6 of these standard errors. Between Merz's law and either of the others, one measurement would give an indication only. The two other laws differ from each other by \(\ln(67.6/33.0)=0.72\), about five standard errors, and would be told apart if one of them is the true law. If Merz's law is true, the measurement nearly always falls between them. A threshold of two standard errors then excludes at least one of them, because they are five apart, while a threshold of three excludes neither in about 40 percent of cases. Repeating the measurement at \(E_3\) alone helps up to a limit, because the errors of \(t_1,t_2,E_1,E_2\) stay in the prediction: the standard error cannot fall below \(\sqrt{7.45^2+3.07^2+3.07^2}\,\%=8.6\%\), or below 10.6 percent if the error in \(E_3\) is common to the repeats. A firmer decision needs better values at \(E_1\) and \(E_2\) as well, or more fields.

**(f) The stated fields are applied voltages divided by thickness. The capacitor has area \(A=25\) µm², remanent polarization \(P_r=20\) µC/cm² and relative permittivity \(\varepsilon_r=30\), with \(R=50\) ohm in series. Estimate the effect of the resistance on \(t_3\), using the mean switching current and taking \(2P_rA\) as the switched charge.**

*Answer.* Reversal takes the polarization from \(-P_r\) to \(+P_r\), hence the factor 2:

\[
Q=2P_rA=2\times20\ \frac{\mu\text{C}}{\text{cm}^2}\times25\times10^{-8}\ \text{cm}^2=10\ \text{pC}.
\]

The mean current is \(Q/t\), and the field left in the film is

\[
E_{\text{film}}=\frac{V-RQ/t}{d}.
\]

Across 10 nm, a field of 1 MV/cm corresponds to 1 V, so the applied voltages are 1.0, 2.0 and 1.5 V. In the first measurement the drop is 0.5 mV. In the second the current is 1.0 mA and the drop is 50 mV. The film fields are therefore 0.9995 and 1.950 MV/cm. Repeating the fit of (a) with them gives

\[
E_a=\frac{4.605}{1/0.9995-1/1.950}=9.44\ \text{MV/cm},\qquad t_0=0.079\ \text{ns}.
\]

At 1.5 V the drop depends on the unknown time, so iterate. Starting from 46.4 ns, the current is 0.215 mA, the drop is 10.8 mV and the film field is 1.489 MV/cm. Merz's law with the new constants, unrounded, then gives 44.7 ns. A second round gives 44.8 ns, and further rounds leave this value unchanged to the digits shown.

The correction is \(-3.45\) percent of the original prediction. It grows with area, because \(Q\) does: the same calculation gives \(-14\) percent at 100 µm². The charge \(2P_rA\) assumes full reversal within \(t\); if \(t\) marks half reversal, the correction is about \(-2\) percent.

Charging the capacitor also takes time. Its capacitance is \(C=\varepsilon_0\varepsilon_rA/d=0.66\) pF, so \(RC=0.033\) ns, which is 0.3 percent of the shortest switching time. Because the rate depends steeply on the field, switching is delayed by about \(2.3RC\), or 0.8 percent of \(t_2\). This changes \(t_3\) by about \(-0.3\) percent and may be neglected here.

**(g) The thickness, polarization and permittivity used in (f) are rough values for a film of hafnium-zirconium oxide. Estimate what the following would do: operation at 85 °C, a built-in field, unequal fields in different grains, breakdown, and tunnelling. Which matter most?**

*Answer.* Each effect is taken alone. The built-in field requires a new fit to the two measured times; the other switching times below use the fit in (a).

*Temperature.* Merz's law does not say how \(E_a\) varies with temperature. Assume that \(E_a/E\) is an energy barrier divided by \(k_BT\), and that the barrier at fixed field and \(t_0\) do not change on heating. At \(E_3\) and 298 K the barrier is \(6.140\,k_BT=158\) meV. At 358 K the exponent falls to \(6.140\times298.15/358.15=5.112\), and

\[
t_3=0.100\ \text{ns}\times e^{5.112}=16.6\ \text{ns}.
\]

This is shorter by a factor of 2.8. The factor depends on the law, because two points do not fix the size of the exponent: with the law \(t=\tau\,e^{(E_0/E)^2}\) of (e) the exponent at \(E_3\) is 2.73 and the same assumption gives a factor of 1.6. A fit made at room temperature should not be carried to the temperature of use without a new measurement.

*Built-in field.* Let a field of 0.1 MV/cm oppose the pulse. The driving fields become 0.9, 1.9 and 1.4 MV/cm. An offset changes their ratios, so it does not cancel:

\[
w=\frac{1/1.4-1/1.9}{1/0.9-1/1.9}=0.321,\qquad
t_3=10\ \text{ns}\times100^{0.321}=43.9\ \text{ns}.
\]

The change is about \(-5\) percent. It is small because the fit absorbs most of the offset: without a new fit, the constants of (a) at 1.4 MV/cm would give 72 ns, an increase of 55 percent. This needs the same pulse polarity in all three cases. With the refitted constants, a pulse of the opposite polarity sees 1.6 MV/cm and switches in about 22 ns.

*Unequal grains.* Suppose that each grain follows the fitted law in its own local field. At a nominal 1.5 MV/cm, a grain whose field is 10 percent lower needs \(0.100\ \text{ns}\times e^{9.210/1.35}=91.8\) ns, while one whose field is 10 percent higher needs 26.6 ns. A pulse of 46 ns would not bring the weaker grain to the chosen fraction, so a write pulse meant to do so must last about twice as long. This assumes that the fitted law describes a grain at the nominal field, as it does when \(t\) marks half reversal and the spread is symmetric. If \(t\) marks a larger fraction, the fit already describes a weaker grain and the margin needed is smaller. A spread in which each grain sees a fixed multiple of the nominal field widens the range of grain times but hardly moves the predicted time of the film, because \(t_1\) and \(t_2\) already contain it. If grains reverse abruptly, the chosen fraction is reached when the grain with one fixed local factor \(f\) reverses, in the field \(fE\), and a common factor in the three fields cancels from \(t_3\) as in (b). A spread of added local fields does not cancel in this way unless the deciding grain has no offset, as for half reversal with a symmetric spread. For abrupt grains, a Gaussian spread of 0.15 MV/cm and 90 percent reversal, the deciding grain sees an opposing offset of \(1.28\times0.15=0.19\) MV/cm, and the prediction moves by about \(-11\) percent.

*Breakdown.* A rough breakdown field is 4 MV/cm, twice the highest field used. Extrapolated to it, the law gives \(0.100\ \text{ns}\times e^{9.210/4}=1.0\) ns, ten times \(t_0\). In this model breakdown intervenes long before the limiting time is approached. That depends on the law: \(t=\tau\,e^{(E_0/E)^2}\) fitted to the same data gives only \(1.5\,\tau\) at 4 MV/cm.

*Tunnelling.* Take a barrier \(\phi=2\) eV and an effective mass \(m=0.2\,m_e\). At 2 MV/cm the barrier is a triangle that falls to zero over \(x_b=\phi/(eE_2)=10\) nm, the whole film. The exponent of the semiclassical (WKB) transmission is

\[
S=\frac{2}{\hbar}\int_0^{x_b}\!\sqrt{2m\phi\left(1-\frac{x}{x_b}\right)}\,dx
=\frac{4x_b\sqrt{2m\phi}}{3\hbar}=43.2 ,
\]

where the integral of \(\sqrt{1-x/x_b}\) is \(2x_b/3\). Multiply \(e^{-S}\) by the generous incident current density \(env\), with \(n=10^{23}\) cm⁻³ and \(v=10^8\) cm/s. The result is of order \(3\times10^{-7}\) A/cm². In 10 ns this carries about \(7\times10^{-11}\) of the switched charge density \(2P_r\). Tunnelling through this barrier is negligible here. The estimate is exponentially sensitive to the assumed barrier: with \(\phi=1.5\) eV the exponent is 28.1 and the fraction rises to about \(3\times10^{-4}\). It is also sensitive to the field: raising it by 0.43 MV/cm, the size of the depolarizing field estimated below, gives about \(10^{-7}\) for 2 eV and a few percent for 1.5 eV. Image-force lowering of the barrier is left out and would raise these fractions a few times. Leakage through defects is not in this estimate and can be far larger.

*Comparison with real films.* The two switching times are data of the exercise, not measurements on a particular film. Real films are polycrystalline and have a spread of local switching times, so a single field and a single time cannot describe the whole film. A 10 percent field spread alone gives grain times of about 27 to 92 ns. This matters for the pulse length needed to reverse the slow grains; it leaves the predicted film time \(t_3\) nearly unchanged if the spread is a fixed factor on the field, but not in general if it is an added local field. Among the effects estimated here, temperature moves \(t_3\) most if Merz's law and the assumption made above hold. With one pulse polarity throughout, the choice of law in (e) comes next; reversing the polarity against the built-in field of 0.1 MV/cm changes the time by a factor of 2.1, more than the choice of law does. With the law \(t=\tau\,e^{(E_0/E)^2}\) the heating factor is only 1.6, less than the factor \(67.6/33.0=2.0\) between the two other laws. For the values assumed here, an offset of 0.1 MV/cm with one pulse polarity and an area of 25 µm², the built-in field and the series resistance shift the result by a few percent each and by about \(-8\) percent together, a systematic shift somewhat smaller than the 10.6 percent error in (d). An offset of 0.2 MV/cm already gives \(-11\) percent and one of 0.5 MV/cm gives \(-32\) percent, so this ranking does not carry over to films with larger built-in fields or to larger capacitors. The depolarizing field left by imperfect screening at the electrodes is not included in any of these estimates. For an effective screening length \(\lambda\), treated as a series capacitance \(\varepsilon_0/\lambda\) per area, its size is \(P\lambda/[\varepsilon_0(d+\varepsilon_r\lambda)]\), which is 0.43 MV/cm at \(P=P_r\) for \(\lambda=0.02\) nm. It helps the pulse at the start of reversal and opposes it at the end, so it is neither a common factor nor a fixed offset. In a simple model with a uniform field, where the unreversed part decays at a rate given by Merz's law in the instantaneous field, a refit to the same two times moves \(t_3\) by about \(+1\) percent if \(t\) marks half reversal and by about \(-22\) percent if it marks 90 percent reversal.
